Bound electron states of a finite quantum well: number and energies

**Problem**

An electron moves along x in a quantum well of width L = 10 nm and depth V0 = 0.25 eV. Its effective mass is m = 0.067 electron masses, the same inside and outside the well. The potential is

V(x) = 0 for |x| < a,  V(x) = V0 for |x| > a,  a = L/2.

(a) Determine how many bound states the well holds.

(b) Find their energies numerically, measured from the floor of the well.

(c) For each state, find the probability that the electron is outside the well.

(d) Compare the levels with those of a well of the same width with infinitely high walls, and explain any difference in number.

**Solution**

**Setting up the equation**

Lengths are in nm and energies in meV, so V0 = 250 meV. The Schrödinger equation is

−(ħ²/2m) ψ'' + V(x) ψ = E ψ.

A bound state is a solution with finite ∫|ψ|² dx. Here "state" refers to the motion across the well. Spin doubles each state, and free motion in the plane of the well adds a kinetic energy to each E, so each level found below is the bottom of a subband.

First we need the range of E in which bound states can lie. Multiply the equation by ψ* and integrate over all x. The first term is integrated by parts, and its boundary terms vanish for a bound state:

E ∫|ψ|² dx = (ħ²/2m) ∫|ψ'|² dx + V0 ∫_{|x|>a} |ψ|² dx.

The right side is positive, because ψ' = 0 everywhere would make ψ a constant, which is not normalizable. Hence E > 0.

If E > V0, the solutions outside are sines and cosines, and if E = V0 they are of the form C + Dx. Neither can be normalized unless it is zero. But if ψ vanishes outside, then ψ and ψ' vanish at the edge, and the solution inside is zero too. Bound states therefore have 0 < E < V0.

In this range define two positive numbers,

k² = 2mE/ħ²,  κ² = 2m(V0 − E)/ħ².

Inside the well ψ'' = −k²ψ, so ψ oscillates. Outside, ψ'' = κ²ψ, and normalization keeps the decaying exponential. Adding the definitions gives a sum that does not depend on E:

k² + κ² = k0²,  k0² = 2mV0/ħ².

**Matching at the edges**

Integrating the Schrödinger equation over a short interval around x = a gives

ψ'(a+ε) − ψ'(a−ε) = (2m/ħ²) ∫ (V − E) ψ dx.

The integrand is finite, so the right side goes to zero with ε. Thus ψ' is continuous, as is ψ. This step uses the equal masses on the two sides.

Since V(−x) = V(x), the function ψ(−x) solves the equation whenever ψ(x) does. The even and odd parts of any solution are then solutions themselves, and it is enough to look for states of definite parity. Matching at x = a then takes care of x = −a as well.

For an even state, take ψ = A cos kx inside and ψ = B exp(−κ(x − a)) for x > a. Continuity of ψ and ψ' gives

A cos ka = B,  −kA sin ka = −κB.

Here cos ka cannot be zero: B would vanish, and the second equation would then require A = 0. Dividing the second equation by the first gives

k tan ka = κ  (even).

For an odd state, ψ = A sin kx inside, and

A sin ka = B,  kA cos ka = −κB,

so that

−k cot ka = κ  (odd).

Now let z = ka and z0 = k0 a. Because κa = √(z0² − z²), the conditions become

z tan z = √(z0² − z²)  (even),

−z cot z = √(z0² − z²)  (odd).

The well enters through the single number z0. The energy follows from z, since E/V0 = k²/k0²:

E = V0 (z/z0)².

**One equation for both parities**

The two conditions can be merged into a form that makes counting simple. In the even case tan z is positive, and

1/cos² z = 1 + tan² z = 1 + (z0² − z²)/z² = z0²/z²,

so |cos z| = z/z0. In the odd case cot z is negative, and

1/sin² z = 1 + cot² z = z0²/z²,

so |sin z| = z/z0.

Divide the z axis into branches of length π/2, numbered n = 1, 2, 3, ..., and write on branch n

z = (n − 1)π/2 + θ,  0 < θ < π/2.

The tangent is positive on branches with odd n, which hold the even states, and negative on branches with even n, which hold the odd states. For odd n the shift (n − 1)π/2 is a multiple of π, so |cos z| = cos θ. For even n it is an odd multiple of π/2, so |sin z| = cos θ. Both cases give

cos θ = z/z0.

Therefore θ = arccos(z/z0) = π/2 − arcsin(z/z0). Inserting θ = z − (n − 1)π/2 and moving the arcsine to the left gives

z + arcsin(z/z0) = nπ/2.

The argument also runs backwards. If 0 < z < z0 solves this equation, the arcsine lies between 0 and π/2, so z lies on branch n. Then cos θ = z/z0 implies tan θ = √(z0² − z²)/z. For odd n, tan θ equals tan z; for even n, it equals −cot z. The original conditions are recovered, and no false roots have entered.

**(a) The number of states**

The left side, F(z) = z + arcsin(z/z0), has the derivative

F'(z) = 1 + 1/√(z0² − z²) > 0.

It rises steadily from F(0) = 0 to F(z0) = z0 + π/2. A root between 0 and z0 exists, and is then unique, if and only if

nπ/2 < z0 + π/2, that is, n − 1 < 2z0/π.

The number of positive integers n that satisfy this is

N = ceil(2z0/π),

where ceil rounds up to the next integer and leaves an integer unchanged. The unchanged case matters. If 2z0/π is an integer, the next root sits at z = z0, where κ = 0. The wave function is then constant outside and is not a bound state.

For the given well, ħ²/(2m) = 568.654 meV nm². Hence

k0 = √(250/568.654) nm⁻¹ = 0.66305 nm⁻¹,

z0 = 0.66305 × 5 = 3.31525,

2z0/π = 2.1106.

Rounding up gives **three bound states**. The first and third are even, the second odd.

How secure is this count? Since z0 = k0L/2, state n appears when the width exceeds

L_n = (n − 1)π/k0.

The third state needs more than 9.476 nm and a fourth would need more than 14.214 nm. The width of 10 nm exceeds the first of these by 0.52 nm, about 5% of the width, so the third state must be weakly bound. The first state has no threshold: in this model a well of any positive width and depth holds at least one state.

**(b) The energies**

The equation for z has no solution in elementary closed form, but bisection is certain to find each root. Define

g_n(z) = z + arcsin(z/z0) − nπ/2.

At z = 0 it equals −nπ/2, which is negative. At z = z0 it equals z0 − (n − 1)π/2, which is positive for every n allowed by the count. The interval from 0 to z0 therefore encloses the root. Evaluate g_n at the midpoint; if the value is negative the root lies to the right, and if positive, to the left. Keep that half and repeat.

For n = 1 the first midpoint is z0/2 = 1.6576. The arcsine of 1/2 is π/6 = 0.5236, so

g_1 = 1.6576 + 0.5236 − 1.5708 = +0.6104.

The root is to the left. The next midpoints give

z = 0.8288: g_1 = −0.4893, go right;

z = 1.2432: g_1 = +0.0568, go left;

z = 1.0360: g_1 = −0.2170, go right.

After eight halvings the root is enclosed between 1.1914 and 1.2044. Continuing gives z_1 = 1.200319.

The number of halvings needed can be fixed in advance. After m of them the interval has length z0/2^m, and its midpoint errs by at most half of that. If z is the midpoint and z_n the root, the energy error is

V0 |z² − z_n²|/z0² = V0 |z − z_n| (z + z_n)/z0² ≤ 2V0 |z − z_n|/z0 ≤ V0/2^m.

For V0 = 250 meV, 18 halvings bring this bound below 0.001 meV. The values here come from 45 halvings.

The same procedure with n = 2 and n = 3 gives z_2 = 2.352614 and z_3 = 3.282425. Then E = V0 (z/z0)² yields

E_1 = 250 × (1.200319/3.31525)² = 32.77 meV,

E_2 = 250 × (2.352614/3.31525)² = 125.90 meV,

E_3 = 250 × (3.282425/3.31525)² = 245.07 meV.

In hartree these are 0.001204, 0.004627 and 0.009006. The third level lies 4.93 meV below the top of the well.

The third root can be checked by hand in the even condition. Since tan z has period π, tan 3.282425 = tan 0.140832 = 0.14177, and the left side is 3.282425 × 0.14177 = 0.4653. The right side is κa = 0.09307 × 5 = 0.4653.

**A direct estimate of the weak binding**

The angle θ gives more insight into the third state. From cos θ = k/k0 and k² + κ² = k0² it follows that sin θ = κ/k0, and hence

V0 − E = V0 sin² θ.

Let ε = z0 − (n − 1)π/2 be the amount by which z0 exceeds the threshold of state n. The definition of θ and z = z0 cos θ give

θ = z − (n − 1)π/2 = ε − z0(1 − cos θ).

For small θ, 1 − cos θ ≈ θ²/2, and this becomes a quadratic equation:

θ + z0θ²/2 ≈ ε,  θ ≈ [√(1 + 2z0ε) − 1]/z0.

Very close to threshold, when z0ε is much smaller than 1, θ ≈ ε and the binding energy is V0ε². It grows as the square of the excess, which is why a state that has just appeared is so weakly bound.

For the third state ε = 3.31525 − 3.14159 = 0.17366. The simplest estimate, V0ε², gives 7.5 meV. This is about 50% above the numerical 4.93 meV, because z0ε = 0.58 is not small. The quadratic equation gives

θ ≈ (√2.1514 − 1)/3.31525 = 0.1408,

V0 sin² θ ≈ 4.92 meV,

in close agreement with the bisection.

**(c) The probability outside the well**

For an even state, the integral of |ψ|² over the inside is

A² ∫ cos² kx dx = A² [a + (sin ka cos ka)/k],

with x running from −a to a. The matching condition says sin ka = (κ/k) cos ka, so the bracket equals a + κ cos² ka/k². Outside, the two exponential tails together give

2 A² cos² ka ∫₀^∞ exp(−2κs) ds = A² cos² ka/κ.

The total is

A² [a + cos² ka (κ/k² + 1/κ)] = A² [a + cos² ka · k0²/(k²κ)] = A² (a + 1/κ),

where the last step uses cos² ka = k²/k0². Dividing the outside part by the total,

P_out = (k²/k0²)(1/κ)/(a + 1/κ) = (E/V0)/(1 + κa).

For an odd state the inside integral is A² [a − (sin ka cos ka)/k]. Now cos ka = −(κ/k) sin ka, which turns the bracket into a + κ sin² ka/k². With sin² ka = k²/k0² the remaining steps are the same, and so is the result.

The numbers are:

State 1: κ = 0.6181 nm⁻¹, 1/κ = 1.62 nm, P_out = 0.032.

State 2: κ = 0.4672 nm⁻¹, 1/κ = 2.14 nm, P_out = 0.151.

State 3: κ = 0.0931 nm⁻¹, 1/κ = 10.7 nm, P_out = 0.669.

For the third state, for example, E/V0 = 0.9803 and κa = 0.4653, so P_out = 0.9803/1.4653 = 0.669. An electron in this state is found outside the well about two times in three, although its energy is below the barrier. Its wave function falls by a factor e over a distance slightly larger than the whole width of the well. At a threshold, κ → 0 and E → V0, and P_out tends to 1.

This sets a practical condition on the model. The barriers were taken to be infinitely thick. A real barrier must be thick compared with 1/κ for the result to apply, and for the third state this is a much stronger demand than for the first.

**(d) Comparison with infinite walls**

With infinite walls ψ vanishes at both edges, a whole number n of half wavelengths fits into L, and k = nπ/L. The levels are

E_n^∞ = (ħ²/2m)(nπ/L)².

The first three are 56.1, 224.5 and 505.1 meV. The first two are 71% and 78% above the corresponding levels of the finite well. The direction of the difference follows from the equation for z: since the arcsine is positive, z_n < nπ/2, whereas infinite walls require z = nπ/2. Penetration into the barriers lengthens the wave and lowers its kinetic energy inside.

Two of the infinite-wall levels lie below 250 meV, yet the finite well has three states. The relation is general for this model. The condition E_j^∞ < V0 means jπ/L < k0, or j < 2z0/π. The counting condition for state n was n − 1 < 2z0/π. State n is therefore bound exactly when infinite-wall level n − 1 lies below V0, and

N = 1 + (number of infinite-wall levels below V0).

This also gives the smallest depth that holds a third state in a 10 nm well of this mass: it must exceed E_2^∞ = 224.5 meV.

For a deep well the low levels approach the infinite-wall levels; near the top of the well the difference in energy stays large. If z is much smaller than z0, arcsin(z/z0) ≈ z/z0, so z(1 + 1/z0) ≈ nπ/2 and

E_n ≈ E_n^∞/(1 + 1/z0)².

Because a(1 + 1/z0) = a + 1/k0, this is an infinite-wall level of a well widened by 1/k0 on each side. Here (1 + 1/z0)² = 1.694, and the formula gives 33.1 meV for the first state, 1% above the numerical value, and 132.5 meV for the second, 5% above. For the third it gives 298 meV, which exceeds V0. The approximation has failed there, as it must when z is close to z0.

**An independent check**

The energies can also be found without any matching condition. Place equally spaced points with separation h on a long interval and replace the second derivative by

ψ''(x) ≈ [ψ(x + h) − 2ψ(x) + ψ(x − h)]/h².

The Schrödinger equation becomes a matrix eigenvalue problem. The potential jumps at the well edges, so its value there needs care: let the edges fall on grid points and use the mean value V0/2 at those points. The leading error in the energies is then proportional to h², whereas the value 0 or V0 would leave an error proportional to h. With the mean value, results at spacings h and 2h can be combined as [4E(h) − E(2h)]/3 to remove that error. The energies obtained are 32.772, 125.895 and 245.074 meV, the same to all printed digits as those from bisection. The outside probabilities agree to the four printed decimals.

The count was tested in the same way for eight widths at the same depth and mass. They include pairs around the thresholds: 4.6 nm gives one state and 4.9 nm two; 9.3 nm gives two and 9.7 nm three; 14.0 nm gives three and 14.5 nm four. All agree with the formula. The full values are in the numerical output.

**If the masses differ**

Suppose the mass is m inside and m_b outside. The quantity continuous at the edge is then ψ'/m(x), with the local mass, and the two conditions become

k tan ka = (m/m_b) κ,  −k cot ka = (m/m_b) κ,

with m_b in the definition of κ. For an electron with no motion in the plane of the well, the energies change, but the number of states does not. On each branch the left side rises from zero at z = (n − 1)π/2, while the right side falls steadily and reaches zero at E = V0, where z = z0. They cross once if the branch begins below z0, and otherwise not at all. This is the earlier condition, n − 1 < 2z0/π, with z0 calculated from the mass inside the well. Without in-plane motion, the count of three thus depends on the well mass, the width and the depth, while the energies in part (b) also require the barrier mass to be the same.

In-plane motion with wave number q adds ħ²q²/(2m) to the energy inside the well and ħ²q²/(2m_b) outside. The effective depth is then V0 − (ħ²q²/2)(1/m − 1/m_b). If the barrier mass is the larger one, the depth falls as q grows, and the third state is lost once the depth reaches 224.5 meV. With equal masses the depth does not depend on q.

All of this assumes a mass that does not depend on energy. The value 0.067 is the mass at the bottom of the GaAs conduction band, and about 250 meV higher the mass is noticeably larger. Take m(E) = m(1 + αE) with α = 0.6 eV⁻¹ as an example. The count is then set by the mass at E = V0, which is 15% larger, so the thresholds for the third and fourth states fall to about 8.8 and 13.3 nm. The 10 nm well still holds three states. With a barrier mass of 0.092 at the barrier edge and the same α, the third is bound by about 19 meV instead of 4.9 meV. The very weak binding of the third state, the threshold widths and the depth of 224.5 meV are therefore results of the constant-mass model and do not carry over unchanged to a real well.

Values computed for the example and the checks

```
well width L = 10.0 nm, half-width a = 5.0 nm
well depth V0 = 250.0 meV
effective mass = 0.067 electron masses
hbar^2/(2m) = 568.654 meV nm^2
k0 = 0.66305 1/nm
z0 = 3.31525 (dimensionless)
2 z0/pi = 2.11055 (dimensionless)
number of bound states N = 3
state 2 appears above width 4.738 nm
state 3 appears above width 9.476 nm
state 4 appears above width 14.214 nm
bisection for n = 1: halving, midpoint z, g(z) (dimensionless)
  1  1.65762  +0.61043
  2  0.82881  -0.48930
  3  1.24322  +0.05682
  4  1.03601  -0.21696
  5  1.13962  -0.08027
  6  1.19142  -0.01178
  7  1.21732  +0.02250
  8  1.20437  +0.00536
halvings used per level: 45
state 1: z = 1.200319 (dimensionless)
  energy = 32.772 meV = 0.0012043 hartree
  energy from diagonalization = 32.772 meV
  binding energy V0 - E = 217.228 meV
  kappa = 0.61806 1/nm, decay length 1/kappa = 1.618 nm
  probability outside = 0.0320, from diagonalization = 0.0320
state 2: z = 2.352614 (dimensionless)
  energy = 125.895 meV = 0.0046266 hartree
  energy from diagonalization = 125.895 meV
  binding energy V0 - E = 124.105 meV
  kappa = 0.46716 1/nm, decay length 1/kappa = 2.141 nm
  probability outside = 0.1510, from diagonalization = 0.1510
state 3: z = 3.282425 (dimensionless)
  energy = 245.074 meV = 0.0090063 hartree
  energy from diagonalization = 245.074 meV
  binding energy V0 - E = 4.926 meV
  kappa = 0.09307 1/nm, decay length 1/kappa = 10.745 nm
  probability outside = 0.6690, from diagonalization = 0.6690
infinite-wall level 1 = 56.124 meV
infinite-wall level 2 = 224.496 meV
infinite-wall level 3 = 505.115 meV
infinite-wall levels below V0: 2
width in nm: states from diagonalization, states from formula
  2.0: 1, 1
  4.6: 1, 1
  4.9: 2, 2
  9.3: 2, 2
  9.7: 3, 3
  14.0: 3, 3
  14.5: 4, 4
  20.0: 5, 5
```
